# Why the square-root-field intercept is no evidence of zero-bias current failure

## What symmetry allows near zero bias

Take a uniform dielectric film of thickness $d$ between two equal electrodes at one temperature $T$. Let $J$ be the steady net electron flow from electrode C to electrode A, multiplied by the elementary charge $q>0$, and let positive bias $V$ favour that flow. Turning the film around exchanges the electrodes, so

$$J(-V)=-J(V),\qquad\text{hence}\qquad J(0)=0 .$$

At finite temperature the current is smooth in $V$, so its expansion starts with a linear term. That term must have the dimension of current density. With $J_0$ the one-way current that crosses the film at zero bias and $kT/q$ the thermal voltage, it reads

$$J\simeq c\,J_0\,\frac{qV}{kT},$$

where $c$ is a number, found below to be 1. If the film fails after a fixed net charge $Q$ per area has passed, its lifetime is $t=Q/|J|$, which diverges as $1/|V|$.

The square-root-field law has a different form,

$$t=t_0\,e^{-\gamma\sqrt F},\qquad F=V/d ,$$

and stays finite at $F=0$. In the emission model derived next, the difference comes from counting emission in one direction only.

## Where the finite intercept comes from

Measure energies from the Fermi level of C, the cathode. An electron at distance $x$ from it, attracted by its own image, has energy

$$U(x)=\phi-qFx-\frac{q^2}{16\pi\varepsilon x},$$

where $\phi$ is the barrier without image force and $\varepsilon$ the optical permittivity. At the maximum $U'(x_m)=0$, so

$$qF=\frac{q^2}{16\pi\varepsilon x_m^2},\qquad x_m=\sqrt{\frac{q}{16\pi\varepsilon F}} .$$

The field term and the image term are then equal, each $\sqrt{q^3F/16\pi\varepsilon}$. Their sum lowers the barrier by

$$\beta\sqrt F,\qquad \beta=\sqrt{\frac{q^3}{4\pi\varepsilon}} .$$

For the current, the density of states with spin is $2\,d^3k/(2\pi)^3$. For free-electron mass $m$, $v_x\,dk_x=dE_x/\hbar$, and the lateral area element is $d^2k_\perp=(2\pi m/\hbar^2)\,dE_\perp$. If every electron above the barrier top $U_{\max}$ crosses, and $U_{\max}\gg kT$ so that the occupation is $e^{-E/kT}$, then

$$J_\rightarrow=\frac{qm}{2\pi^2\hbar^3}\int_{U_{\max}}^\infty\! dE_x\int_0^\infty\! dE_\perp\,e^{-(E_x+E_\perp)/kT}=AT^2e^{-U_{\max}/kT},$$

with $A=qmk^2/2\pi^2\hbar^3$, since each integral supplies one factor $kT$. Inserting $U_{\max}=\phi-\beta\sqrt F$ into $t=Q/J_\rightarrow$ gives

$$\gamma=\frac{\beta}{kT},\qquad t_0=\frac{Q}{AT^2e^{-\phi/kT}} .$$

Thus $t_0$ is a charge divided by a one-way emission rate. That rate is not zero at equilibrium, but the opposite electrode emits equally.

## Counting the return flow

The Fermi level of A lies at $-qV$. At total energy $E$ the occupations obey

$$\frac{f_C}{1-f_C}=e^{-E/kT},\qquad \frac{f_A}{1-f_A}=e^{-(E+qV)/kT}.$$

Forward transfer needs a filled state in C and an empty one in A; reverse transfer needs the opposite. The ratio of the two weights is

$$\frac{f_C(1-f_A)}{f_A(1-f_C)}=e^{qV/kT}.$$

The transmission probabilities must also be compared. For a wave of unit amplitude incident from C, let $t_C$ be the transmitted amplitude; for one incident from A, let it be $t_A$. The wave numbers in the electrodes are $k_C$ and $k_A$. Two solutions $\psi_1,\psi_2$ at the same energy have a constant Wronskian $\psi_1\psi_2'-\psi_1'\psi_2$. It equals $-2ik_Ct_A$ in C and $-2ik_At_C$ in A, because the reflected-wave terms cancel. Hence $k_Ct_A=k_At_C$, and

$$\frac{k_C}{k_A}|t_A|^2=\frac{k_C}{k_A}\,\frac{k_A^2}{k_C^2}|t_C|^2=\frac{k_A}{k_C}|t_C|^2 .$$

The left side is the transmission probability from A, the right side that from C. They are equal even for an uneven barrier, so the reverse flow is $e^{-qV/kT}$ times the forward flow at each energy, and

$$\boxed{J=J_\rightarrow\left(1-e^{-qV/kT}\right)} .$$

Here $J_\rightarrow$ counts forward transfers into empty states only. For emission far above both Fermi levels, almost all final states are empty and it equals the one-way current found earlier. With this meaning the relation covers tunnelling as well as emission over the top, for elastic transfer with conserved lateral motion. Two separate wave calculations, one from each side of a barrier 0.30 eV higher at A, gave a reverse-to-forward ratio of 0.4392 at 30 mV. The formula gives $e^{-0.030/0.03646}=0.439$.

Scattering inside the film does not remove the factor. For electron density $n$ and diffusion constant $D$, drift and diffusion give the particle flux

$$\Gamma=-D\left(\frac{dn}{dx}+\frac{n}{kT}\frac{dU}{dx}\right)=-De^{-U/kT}\frac{d}{dx}\left(ne^{U/kT}\right).$$

In steady state $\Gamma$ is constant. Multiply by $e^{U/kT}$ and integrate across the film. Equilibrium with the electrodes fixes $ne^{U/kT}$ at $N$ on side C and $Ne^{-qV/kT}$ on side A, where $N$ is the effective density of states. Therefore

$$J=q\Gamma=\frac{qND\left(1-e^{-qV/kT}\right)}{\int_0^d e^{U/kT}dx}.$$

## The two limits

**Low bias.** For $qV\ll kT$, $1-e^{-qV/kT}\simeq qV/kT$. This gives $c=1$ and

$$t\simeq\frac{Q\,kT}{J_0\,qV}.$$

The barrier in $J_0$ also differs from that of the square-root law, because both electrodes produce images. An electron at mid-film has images on each side at distances $d,2d,3d,\dots$, with alternating sign. The energy of a charge with the charge it induces is half the charge times the image potential, so the lowering is

$$\frac12\cdot2\cdot\frac{q^2}{4\pi\varepsilon d}\left(1-\frac12+\frac13-\cdots\right)=\frac{q^2\ln2}{4\pi\varepsilon d}.$$

It does not vanish at zero field.

**High bias.** For $qV\gg kT$ the return flow is exponentially small and $J\simeq J_\rightarrow$. While $x_m\ll d$, the second electrode's image is also a small correction, and the square-root law returns. Lifetimes that diverge at zero bias therefore still give a nearly straight line of $\ln t$ against $\sqrt F$ at stress fields, with a finite intercept. A result expected whether or not the true limit is finite cannot be evidence that it is finite.

## How large the effect is

Consider a SiCOH interlayer film with rough typical parameters: $d=20$ nm, an effective barrier of 1.5 eV, relative optical permittivity 2.0 and $T=423$ K, so $kT=0.03646$ eV. The charge to failure is set at a nominal 1 C/cm².

With $A=120.2$ A/(cm² K²), the one-way current at zero field in the square-root law is

$$120.2\times(423.15)^2\times e^{-1.5/0.03646}=2.9\times10^{-11}\ \text{A/cm}^2 .$$

Dividing 1 C/cm² by it gives $t_0=3.4\times10^{10}$ s, about 1080 years. The images of both electrodes lower the real zero-field barrier by 0.025 eV, which raises the one-way current by $e^{0.025/0.03646}\approx2$, to $J_0=5.8\times10^{-11}$ A/cm². If every emitted electron crosses the film, the net-current lifetime at 1 mV is then

$$t\simeq\frac{1\times0.03646}{5.82\times10^{-11}\times0.001}=6.3\times10^{11}\ \text{s},$$

or about 20 000 years, and it grows tenfold for each further tenfold reduction of bias.

| Bias (V) | Square-root law (s) | Net current (s) |
|---:|---:|---:|
| 0.001 | $2.89\times10^{10}$ | $6.27\times10^{11}$ |
| 0.01 | $2.03\times10^{10}$ | $6.28\times10^{10}$ |
| 0.1 | $6.57\times10^9$ | $6.66\times10^9$ |
| 1 | $1.87\times10^8$ | $1.86\times10^8$ |
| 2 | $2.17\times10^7$ | $2.17\times10^7$ |

Reverse emission is 5% of forward emission at $V=(kT/q)\ln20=0.11$ V. At 0.1 V it would by itself lengthen the lifetime by 7%, but the second electrode's image raises the current and leaves a difference of 1.3%. At 1 V the reverse-to-forward ratio is $1.2\times10^{-12}$. The missing term is thus no argument against the square-root law at a bias of a volt or more.

A fit to net-current lifetimes between 0.5 and 1.5 MV/cm gives $t_0=3.37\times10^{10}$ s, within about 1% of the one-way value. Yet the lifetimes used in that fit belong to a model with no finite zero-bias limit.

## What the intercept depends on

Tunnelling and quantum reflection, calculated with free-electron mass and an electrode band bottom 5 eV below the Fermi level, multiply the current by about 1.2 at 0.5 MV/cm and 1.3 to 1.4 at 1.5 MV/cm. Placing the band bottom anywhere from 3 to 10 eV below the Fermi level shifts these factors by up to about 0.1. The refitted intercept then changes by roughly 10% either way, so this calculation does not fix the sign of its shift. At 3 MV/cm the factor is between about 4 and 6, so simple emission over the barrier no longer describes the current. Near zero bias it is between about 0.8 and 0.9: reflection of electrons above the barrier then outweighs tunnelling below it. All these factors assume the free-electron mass, and a lighter carrier mass in the dielectric changes them much more than the band bottom does. With half the free mass, taken in film and electrodes alike, the factor is about 0.9 at 0.5 MV/cm, 1.7 at 1.5 MV/cm and roughly 300 at 3 MV/cm.

Low mobility matters more. An interpolation between the emission and diffusion limits multiplies the emission current by

$$\frac{1}{1+v_R/v_D},\qquad v_D=\frac{D}{\int_0^d e^{(U-U_{\max})/kT}dx},$$

where $v_R=\sqrt{kT/2\pi m}=3.2\times10^6$ cm/s. For an assumed mobility of 0.1 cm²/Vs, with $D$ from the Einstein relation, the factor rises from 0.0051 to 0.012 across the fit window. This rise steepens the line: $\gamma$ goes from 7.35 to 8.97 (MV/cm)$^{-1/2}$, and $t_0$ becomes $2.0\times10^{13}$ s, about 590 times larger. This number is an illustration: so low a mobility implies hopping, for which the free-electron values of $v_R$ and $N$ are only nominal. Electrons this slow may also give the lattice time to respond. With the static permittivity 2.7 in the image force, $\gamma$ would be about 7.95 (MV/cm)$^{-1/2}$ instead of 8.97, with $t_0$ nearly unchanged. The zero-bias net current remains zero in both cases.

Temperature also moves the intercept. With barrier and charge to failure held fixed, the collision-free $t_0$ at 378 K is $5.7\times10^{12}$ s, some 170 times its value at 423 K.

## Unequal electrodes and other damage

If the electrodes differ, reflection symmetry is lost, but the boxed relation still gives zero current at equal Fermi levels. Zero bias and zero field then separate. A barrier 0.30 eV higher at A leaves a built-in field of magnitude $0.30\ \text{V}/20\ \text{nm}=0.15$ MV/cm at zero bias. In a disordered hopping chain with this offset, the net current at zero bias was below $10^{-6}$ of the one-way current. At $V=0.30$ V the average field vanished, yet the net current was 0.9997 of the one-way current. The field alone does not tell whether current flows.

The divergence applies to damage proportional to net charge. If damage follows the electrical energy delivered, its rate varies as $JV\propto V^2$ near zero bias and vanishes faster still. A metastable film may nevertheless age thermally without bias, and thermal electrons may take part in that chemistry. Such ageing has a finite lifetime of its own, but no net current drives it, and an intercept extrapolated from stress data does not measure it.

## Comparison with real films

The 20 nm spacing is representative of narrow interconnects. The 1.5 eV barrier is an effective value, and both the mobility and the charge to failure are uncertain. Accelerated tests are commonly run at several MV/cm, above the window fitted here. The lifetimes depend strongly on the assumption of collision-free transport: at 1 MV/cm the assumed mobility of 0.1 cm²/Vs multiplies the current by 0.0087 and lengthens the lifetime about 115 times, whereas a mobility of 10 cm²/Vs would only roughly halve the current. Trapped charge matters too. A sheet of $10^{11}$ electrons/cm² at mid-film, with static permittivity 2.7, lowers the cathode field by $qN_t/2\varepsilon_s=0.034$ MV/cm at fixed bias, where $N_t$ is the sheet density and $\varepsilon_s$ the static permittivity. Treated as uniform, the sheet cuts the collision-free current at 1 MV/cm by about 12%. Near zero bias, where the barrier top lies at mid-film on the sheet itself, it cuts the current by about 60%. Trap-limited (Poole–Frenkel) conduction in the bulk of the film, copper migration, line-edge roughness and a field-dependent charge to failure lie outside the model, so its lifetimes are not product predictions.

## What to do in practice

- Report $t_0$ as a fit parameter, with the temperature and field window, and not as a shelf life.
- When a net-charge model is carried below a few $kT/q$, include $1-e^{-qV/kT}$. Include the images of both electrodes unless $x_m\ll d$: in a 5 nm film with the other parameters unchanged, the second image still raises the current by about 27% at a bias of $10\,kT/q$. Where both corrections are small, judge the square-root law by its transport and damage assumptions.
- To test whether failure is current-driven, measure leakage and charge to failure over a range of fields and temperatures. A nearly constant charge to failure supports this cause but does not prove it, because field-driven damage with the same barrier can look much the same when electrons cross the film almost without collisions. Measure unbiased ageing separately.

The main values are in the numerical output.

## Values computed for the example and the checks

```
thickness 20 nm, barrier 1.50 eV
permittivity: optical 2.0, static 2.7
temperature 423.15 K, kT 0.03646 eV
charge to failure 1.0 C/cm2
Richardson constant 120.17 A/(cm2 K2)
beta 0.2683 eV/(MV/cm)^0.5
gamma = beta/kT 7.359 (MV/cm)^-0.5
one-way J, sqrt law at F=0: 2.935e-11 A/cm2
sqrt-law t0 3.407e+10 s = 1080 years
zero-field image lowering 0.0250 eV
one-way J0 with both images 5.818e-11 A/cm2
low-bias lifetime times V 6.268e+08 s V
bias V | field MV/cm | sqrt-law life s | net-current life s
0.001 | 0.0005 | 2.890e+10 | 6.268e+11
0.010 | 0.0050 | 2.025e+10 | 6.276e+10
0.100 | 0.0500 | 6.574e+09 | 6.658e+09
1.000 | 0.5000 | 1.874e+08 | 1.863e+08
2.000 | 1.0000 | 2.171e+07 | 2.165e+07
reverse/forward at 1 mV 0.9729
reverse/forward at 1 V 1.23e-12
reverse/forward at 2 V 1.51e-24
bias where reverse is 5% of forward 0.1092 V
wave test at 30 mV: reverse/forward 0.439234
fit window 0.5 to 1.5 MV/cm
fit to net current: gamma 7.352 (MV/cm)^-0.5
fit to net current: t0 3.374e+10 s
fit with tunnelling: gamma 7.574 (MV/cm)^-0.5
fit with tunnelling: t0 3.260e+10 s
fit with low mobility: gamma 8.965 (MV/cm)^-0.5
fit with low mobility: t0 1.992e+13 s
assumed mobility 0.10 cm2/Vs
emission velocity 3.195e+06 cm/s
field MV/cm | wave/classical J | low-mobility factor
0.0005 | 0.896 | 9.50e-04
0.5000 | 1.174 | 5.13e-03
1.0000 | 1.303 | 8.72e-03
1.5000 | 1.355 | 1.19e-02
3.0000 | 5.108 | 2.00e-02
trapped sheet 1e+11 cm-2 at mid-film
its cathode field change 0.0335 MV/cm
its current factor at 1 MV/cm 0.883
t0 at 378.15 K: 5.702e+12 s
unequal electrodes: barrier difference 0.30 eV
built-in field at zero bias 0.150 MV/cm
zero bias: |net/one-way| below 1e-6: True
zero field: net/one-way 0.99973
```
